# Fourier-log deconvolution of plural inelastic scattering and its noise limit: a program that tests the result

```python
# Result under test: Fourier-log deconvolution of plural inelastic scattering,
#     mu * p~(nu) = ln( J~(nu) / Z~(nu) ),
# and the noise of this logarithm when the counts obey Poisson statistics.
# J: recorded spectrum, Z: its zero-loss part, p: single-loss density,
# mu: thickness / mean free path, R: instrument response (Gaussian, sigma),
# N: specimen counts, M: counts of a separate zero-loss reference,
# I0 = N exp(-mu): unscattered counts, nu: frequency conjugate to energy (1/eV).
import numpy as np
from scipy.constants import h, e
from scipy.optimize import brentq

rng = np.random.default_rng(12345)
n, step, offset = 4095, 0.125, 128       # channels, eV per channel, zero-loss channel
E_p, sigma_p, sigma = 16.0, 1.5, 0.25    # eV
mu, N, M = 0.8, 1.0e7, 1.0e6
I0 = N * np.exp(-mu)
cut = 6.0                                # eV, between zero-loss and loss peaks
loss = np.arange(n) * step
energy = loss - offset * step
nu = np.fft.rfftfreq(n, step)


def gaussian(x, width):
    return np.exp(-x**2 / (2 * width**2)) / (width * np.sqrt(2 * np.pi))


def gaussian_ft(f, width):
    return np.exp(-2 * np.pi**2 * width**2 * f**2)


def p_ft(f):
    return np.exp(-2j * np.pi * f * E_p) * gaussian_ft(f, sigma_p)


p = gaussian(loss - E_p, sigma_p) * step   # probability per channel
R = gaussian(energy, sigma) * step

# --- Poisson law from electrons that follow random free paths ---
electrons = 400000
depth = np.cumsum(rng.exponential(1.0, (electrons, 12)), axis=1)
hit = depth < mu
total_loss = np.sum(hit * rng.normal(E_p, sigma_p, hit.shape), axis=1)
total_loss += rng.normal(0, sigma, electrons)
unscattered = np.mean(~hit[:, 0])
assert abs(unscattered - np.exp(-mu)) < 5 / np.sqrt(electrons)
path_deviation = 0.0
for f in (0.01, 0.03, 0.06, 0.12, 0.5):
    sampled = np.mean(np.exp(-2j * np.pi * f * total_loss))
    law = gaussian_ft(f, sigma) * np.exp(mu * (p_ft(f) - 1))
    path_deviation = max(path_deviation, abs(sampled - law))
assert path_deviation < 5 / np.sqrt(electrons)


# --- spectra by direct convolution in energy, then inversion ---
def plural_spectrum(thickness):
    term = np.zeros(n)
    term[0] = np.exp(-thickness)
    series = term.copy()
    for order in range(1, 31):
        term = np.convolve(term, p)[:n] * thickness / order
        series += term
    return np.convolve(R, series)[:n]


def deconvolve(spectrum, zero_loss, unwrap):
    ratio = np.fft.rfft(spectrum) / np.fft.rfft(zero_loss)
    phase = np.angle(ratio)
    if unwrap:
        phase = np.unwrap(phase)
    return np.fft.irfft(np.log(np.abs(ratio)) + 1j * phase, n)


J_mean = N * plural_spectrum(mu)
single = deconvolve(J_mean, I0 * R, False)
recovery_error = np.max(np.abs(single - mu * p)) / np.max(mu * p)
assert recovery_error < 1e-5
assert abs(np.sum(single) - mu) < 1e-8
channel_double = int(round(2 * E_p / step))
double_before = J_mean[channel_double + offset]
double_after = abs(I0 * single[channel_double])
assert double_after < 1e-4 * double_before

mu_thick = 4.0
J_thick = plural_spectrum(mu_thick)
Z_thick = np.exp(-mu_thick) * R
peak_thick = np.max(mu_thick * p)
principal_error, unwrapped_error = [
    np.max(np.abs(deconvolve(J_thick, Z_thick, u) - mu_thick * p)) / peak_thick
    for u in (False, True)]
max_phase = np.max(np.abs(mu_thick * p_ft(nu).imag))
assert max_phase > np.pi
assert principal_error > 0.01 and unwrapped_error < 1e-4


# --- first-order noise laws ---
def separate_law(f, reference_counts=M):
    s = mu * p_ft(f)
    noise = np.exp(2 * mu - 2 * s.real) / N + 1 / reference_counts
    return noise / gaussian_ft(f, sigma)**2


def extracted_parts(f):
    s = mu * p_ft(f)
    scale = I0**2 * gaussian_ft(f, sigma)**2
    zero_part = I0 * np.abs(np.exp(-s) - 1)**2 / scale
    return zero_part, (N - I0) * np.abs(np.exp(-s))**2 / scale


def breakdown(reference_counts):
    level = np.exp(2 * mu) / N + 1 / reference_counts
    return np.sqrt(-np.log(level)) / (2 * np.pi * sigma)


nu_c, nu_c_perfect = breakdown(M), breakdown(np.inf)
nu_signal = brentq(lambda f: np.log(mu * abs(p_ft(f)))
                   - 0.5 * np.log(separate_law(f)), 0.1, 1.0)

# --- noisy spectra, with noise sources switched on separately ---
targets = np.array([0.1, 0.18, 0.5, 1.0, 1.5, nu_c, 3.0])
index = np.rint(targets * n * step).astype(int)
f_test = nu[index]
s_grid = np.fft.rfft(mu * p)
J_ft, Z_ft = np.fft.rfft(J_mean), np.fft.rfft(I0 * R)
tail_ft = np.fft.rfft(np.where(energy >= cut, J_mean, 0.0))
widths = (0.40, 0.25, 0.10)              # eV, output response
batches, batch = 4, 500
trials = batches * batch
samples = {}
power = np.zeros(len(widths))            # all noise, separate reference
power_far = np.zeros(len(widths))        # its part farther than cut from E = 0
ref_power = np.zeros(len(widths))        # reference noisy, specimen noise-free
ref_far = np.zeros(len(widths))          # its part farther than cut from E = 0
ref_far_unwrapped = 0.0                  # same, narrowest output, phase unwrapped
far = np.minimum(loss, n * step - loss) > cut
white = np.zeros(len(index))
for _ in range(batches):
    J = rng.poisson(J_mean, (batch, n))
    reference = rng.poisson(M * R, (batch, n))
    FJ = np.fft.rfft(J)
    FR = np.fft.rfft(reference) * I0 / M
    FZ = np.fft.rfft(np.where(energy < cut, J, 0))
    white += np.sum(np.abs(FJ - J_ft)[:, index]**2, axis=0) / (N * trials)
    errors = {"separate": np.log(FJ / FR) - s_grid,
              "perfect": np.log(FJ / Z_ft) - s_grid,
              "reference": np.log(Z_ft / FR),
              "extracted": np.log(FJ / FZ) - s_grid,
              "zero only": np.log((FZ + tail_ft) / FZ) - s_grid}
    for name, value in errors.items():
        samples.setdefault(name, []).append(value[:, index])
    for i, width in enumerate(widths):
        G = gaussian_ft(nu, width)
        x = np.fft.irfft(G * errors["separate"], n)**2
        power[i] += np.sum(x) / trials
        power_far[i] += np.sum(x[:, far]) / trials
        x = np.fft.irfft(G * errors["reference"], n)**2
        ref_power[i] += np.sum(x) / trials
        ref_far[i] += np.sum(x[:, far]) / trials
    smooth = (errors["reference"].real
              + 1j * np.unwrap(errors["reference"].imag, axis=1))
    x = np.fft.irfft(gaussian_ft(nu, widths[-1]) * smooth, n)**2
    ref_far_unwrapped += np.sum(x[:, far]) / trials
samples = {name: np.concatenate(v) for name, v in samples.items()}
measured = {name: np.mean(np.abs(v)**2, axis=0) for name, v in samples.items()}


# 2000 trials give a sampling error of 2 to 3 percent in each mean square,
# but about 4 percent in the variance of the saturated log modulus
def agrees(found, expected, tolerance=0.15):
    return np.all(np.abs(found / expected - 1) < tolerance)


assert agrees(white, 1.0)
low = slice(0, 5)
zero_law, tail_law = extracted_parts(f_test)
assert agrees(measured["separate"][low], separate_law(f_test[low]))
assert agrees(measured["perfect"][low], separate_law(f_test[low], np.inf))
assert agrees(measured["reference"][low],
              1 / (M * gaussian_ft(f_test[low], sigma)**2))
assert agrees(measured["extracted"][low], (zero_law + tail_law)[low])
assert agrees(measured["zero only"][:2], zero_law[:2])
assert measured["zero only"][3] < 1e-6 * measured["extracted"][3]
assert 0.5 < measured["separate"][5] < 3.0   # breakdown means an error of order one

# saturation where both transforms are pure noise
saturated = samples["separate"][:, 6]
var_log, var_phase = np.var(saturated.real), np.mean(saturated.imag**2)
mean_log = np.mean(saturated.real)
mean_log_law = 0.5 * np.log(N * M) - np.log(I0)
assert agrees(var_log, np.pi**2 / 12) and agrees(var_phase, np.pi**2 / 3)
assert abs(mean_log - mean_log_law) < 0.1
# no saturation of the mean when only the reference is noisy
bias = np.mean(samples["reference"][:, 6].real)
bias_law = (np.log(gaussian_ft(f_test[6], sigma)) + 0.5 * np.log(M)
            + 0.5 * np.euler_gamma)
assert abs(bias - bias_law) < 0.1

# noise in the energy domain
nu_full = np.fft.fftfreq(n, step)
power_law = np.mean(gaussian_ft(nu_full, widths[0])**2 * separate_law(nu_full))
assert agrees(power[0], power_law)
far_fraction = ref_far / ref_power
assert far_fraction[0] < 1e-3 and far_fraction[2] < 0.05   # most stays near E = 0
assert ref_far[2] > 1000 * ref_far[0]       # yet the distant part grows strongly
assert ref_far_unwrapped < 0.5 * ref_far[2]  # phase wraps cause most of it
assert np.all(power_far > 2 * ref_far)      # specimen noise dominates where |E| > cut
signal_rss = np.sqrt(np.sum((mu * p)**2))
assert np.sqrt(power[0]) < 0.05 * signal_rss
assert power[2] > 100 * power[0] and np.sqrt(power[2]) > signal_rss

print(f"loss peak {E_p} eV, its standard deviation {sigma_p} eV")
print(f"response sigma {sigma} eV, channel {step} eV, channels {n}")
print(f"mu = {mu}, N = {N:.3g}, M = {M:.3g}, I0 = {I0:.4g} counts")
print(f"zero-loss extraction boundary {cut} eV")
print(f"highest frequency on grid {nu[-1]:.3f} 1/eV")
print(f"free-path simulation: electrons {electrons}")
print(f"  unscattered fraction {unscattered:.4f}, exp(-mu) {np.exp(-mu):.4f}")
print(f"  largest deviation of transform from law {path_deviation:.1e}")
print(f"recovered mu {np.sum(single):.6f}")
print(f"recovery error / single-loss peak {recovery_error:.1e}")
print(f"at {2*E_p} eV: recorded {double_before:.0f} counts per channel")
print(f"  after noise-free deconvolution {double_after:.1e} counts per channel")
print(f"thick film mu = {mu_thick}: largest |mu Im p~| {max_phase:.3f} rad")
print(f"  error / peak: principal branch {principal_error:.2g}")
print(f"  error / peak: unwrapped phase {unwrapped_error:.1e}")
print(f"noisy spectra drawn: {trials}")
print("white-noise test, mean |n_J|^2 / N: from "
      f"{white.min():.3f} to {white.max():.3f}")
print("rms error of the logarithm (law, simulation):")
print("nu in 1/eV | R~ | separate reference | extracted zero loss")
for i in range(5):
    print(f"{f_test[i]:.4f} | {gaussian_ft(f_test[i], sigma):.4f} | "
          f"{np.sqrt(separate_law(f_test[i])):.3e} "
          f"{np.sqrt(measured['separate'][i]):.3e} | "
          f"{np.sqrt(zero_law[i] + tail_law[i]):.3e} "
          f"{np.sqrt(measured['extracted'][i]):.3e}")
print("extracted case, zero-loss noise alone, rms (law, simulation):")
for i in range(2):
    print(f"  nu {f_test[i]:.4f} 1/eV: {np.sqrt(zero_law[i]):.3e} "
          f"{np.sqrt(measured['zero only'][i]):.3e}")
print(f"high-nu noise terms: exp(2mu)/N {np.exp(2*mu)/N:.3e}, 1/M {1/M:.3e}")
print(f"signal lost at nu = {nu_signal:.3f} 1/eV")
print(f"breakdown nu_c = {nu_c:.3f} 1/eV, time h nu_c = {h*nu_c/e*1e15:.2f} fs")
print(f"breakdown with perfect reference {nu_c_perfect:.3f} 1/eV")
print(f"simulated rms error at nu_c {np.sqrt(measured['separate'][5]):.2f}")
print(f"saturation at nu = {f_test[6]:.3f} 1/eV (simulation, law):")
print(f"  variance of log modulus {var_log:.3f} {np.pi**2/12:.3f}")
print(f"  variance of phase {var_phase:.3f} {np.pi**2/3:.3f} rad^2")
print(f"  mean of log modulus {mean_log:.3f} {mean_log_law:.3f}")
print(f"  same mean, only reference noisy {bias:.3f} {bias_law:.3f}")
print("energy domain, root-sum-square of mu*p*step over channels of both signs of E:")
print(f"  signal without output filter {signal_rss:.4f}")
print(f"  noise law for output sigma {widths[0]} eV: {np.sqrt(power_law):.3e}")
for i, width in enumerate(widths):
    print(f"  output sigma {width:.2f} eV: all noise {np.sqrt(power[i]):.3e}, "
          f"beyond {cut} eV {np.sqrt(power_far[i]):.3e}")
    print(f"    only reference noisy: beyond {cut} eV {np.sqrt(ref_far[i]):.1e}, "
          f"share of power {far_fraction[i]:.1e}")
print(f"  narrowest output, only reference noisy, phase unwrapped: "
      f"beyond {cut} eV {np.sqrt(ref_far_unwrapped):.1e}")
print("all good")
```

Printed output:

```
loss peak 16.0 eV, its standard deviation 1.5 eV
response sigma 0.25 eV, channel 0.125 eV, channels 4095
mu = 0.8, N = 1e+07, M = 1e+06, I0 = 4.493e+06 counts
zero-loss extraction boundary 6.0 eV
highest frequency on grid 3.999 1/eV
free-path simulation: electrons 400000
  unscattered fraction 0.4493, exp(-mu) 0.4493
  largest deviation of transform from law 1.3e-03
recovered mu 0.800000
recovery error / single-loss peak 7.4e-09
at 32.0 eV: recorded 33569 counts per channel
  after noise-free deconvolution 4.4e-05 counts per channel
thick film mu = 4.0: largest |mu Im p~| 3.957 rad
  error / peak: principal branch 0.26
  error / peak: unwrapped phase 4.7e-09
noisy spectra drawn: 2000
white-noise test, mean |n_J|^2 / N: from 0.962 to 1.026
rms error of the logarithm (law, simulation):
nu in 1/eV | R~ | separate reference | extracted zero loss
0.0996 | 0.9878 | 1.489e-03 1.507e-03 | 8.663e-04 8.801e-04
0.1797 | 0.9609 | 1.222e-03 1.200e-03 | 4.827e-04 4.796e-04
0.5001 | 0.7345 | 1.665e-03 1.637e-03 | 7.110e-04 6.990e-04
1.0002 | 0.2910 | 4.202e-03 4.112e-03 | 1.794e-03 1.830e-03
1.5004 | 0.0622 | 1.966e-02 1.956e-02 | 8.395e-03 8.390e-03
extracted case, zero-loss noise alone, rms (law, simulation):
  nu 0.0996 1/eV: 3.057e-04 3.037e-04
  nu 0.1797 1/eV: 8.743e-05 8.692e-05
high-nu noise terms: exp(2mu)/N 4.953e-07, 1/M 1.000e-06
signal lost at nu = 0.377 1/eV
breakdown nu_c = 2.332 1/eV, time h nu_c = 9.64 fs
breakdown with perfect reference 2.426 1/eV
simulated rms error at nu_c 1.09
saturation at nu = 3.001 1/eV (simulation, law):
  variance of log modulus 0.898 0.822
  variance of phase 3.208 3.290 rad^2
  mean of log modulus -0.343 -0.351
  same mean, only reference noisy -3.911 -3.912
energy domain, root-sum-square of mu*p*step over channels of both signs of E:
  signal without output filter 0.1227
  noise law for output sigma 0.4 eV: 4.208e-04
  output sigma 0.40 eV: all noise 4.178e-04, beyond 6.0 eV 1.985e-04
    only reference noisy: beyond 6.0 eV 1.5e-09, share of power 2.0e-11
  output sigma 0.25 eV: all noise 9.708e-04, beyond 6.0 eV 4.494e-04
    only reference noisy: beyond 6.0 eV 4.1e-05, share of power 2.6e-03
  output sigma 0.10 eV: all noise 2.250e-01, beyond 6.0 eV 1.667e-01
    only reference noisy: beyond 6.0 eV 2.8e-02, share of power 4.5e-03
  narrowest output, only reference noisy, phase unwrapped: beyond 6.0 eV 1.2e-02
all good
```
